# Perfect phonon transmission through two equal mass impurities in a chain: test program

```python
"""
Result under test: in a monatomic chain (mass m, spring K, spacing a) two
impurities of mass (1+e)m at sites 0 and N transmit a phonon of wavevector q with
    T = 1 / (1 + 4 g^2 (cos(N q a) - g sin(N q a))^2),   g = e tan(q a / 2),
so that T = 1 inside the band exactly when cot(N q a) = e tan(q a / 2).
Symbols: q below means the product q*a (radians); t, r are the transmitted and
reflected amplitudes; W = m omega^2 / K = 4 sin^2(q/2).
The reference side is direct recursion of Newton's law, site by site.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def scatter(q, extra, bonds=None):
    """Newton's law solved backwards from a purely outgoing wave on the right.
    extra[n]: relative extra mass of site n; bonds[n]: spring joining n-1 and n,
    in units of K. Returns t, r and displacements for unit incident amplitude."""
    bonds = bonds or {}
    last = len(extra) - 1
    W = 4 * np.sin(q / 2) ** 2
    u = {last + 1: np.exp(1j * q * (last + 1)),
         last + 2: np.exp(1j * q * (last + 2))}
    for n in range(last + 1, -2, -1):
        added = extra[n] if 0 <= n <= last else 0.0
        right_force = bonds.get(n + 1, 1.0) * (u[n + 1] - u[n])
        u[n - 1] = u[n] - (right_force + W * (1 + added) * u[n]) / bonds.get(n, 1.0)
    incident = (u[-1] * np.exp(1j * q) - u[-2]) / (1 - np.exp(-2j * q))
    reflected = (u[-1] * np.exp(-1j * q) - u[-2]) / (1 - np.exp(2j * q))
    return 1 / incident, reflected / incident, {n: u[n] / incident for n in u}


def pair(e, N):
    extra = np.zeros(N + 1)
    extra[0] = extra[N] = e
    return extra


def transfer_product(q, e, N):
    g = e * np.tan(q / 2)
    M = np.array([[1 + 1j * g, 1j * g], [-1j * g, 1 - 1j * g]])
    P = np.diag([np.exp(1j * N * q), np.exp(-1j * N * q)])
    return M @ P @ M


def formula_T(q, e, N):
    g = e * np.tan(q / 2)
    return 1 / (1 + 4 * g**2 * (np.cos(N * q) - g * np.sin(N * q)) ** 2)


def condition_roots(e, N):
    """Solutions of cot(Nq) = e tan(q/2), one search per branch of cot."""
    def f(q):
        return np.cos(N * q) - e * np.tan(q / 2) * np.sin(N * q)
    roots = []
    for k in range(N):
        low = k * np.pi / N
        high = (k + 1) * np.pi / N if k < N - 1 else np.pi - 1e-6
        if f(low) * f(high) < 0:
            roots.append(brentq(f, low, high, xtol=1e-14))
    return np.array(roots)


def reflection_zeros(e, N):
    """Zeros of the reflected intensity found by scanning the recursion."""
    def R(q):
        return abs(scatter(q, pair(e, N))[1]) ** 2
    grid = np.linspace(0.01, np.pi - 0.001, 20001)
    values = R(grid)
    found = []
    for i in range(1, len(grid) - 1):
        if values[i] < values[i - 1] and values[i] < values[i + 1]:
            best = minimize_scalar(R, bounds=(grid[i - 1], grid[i + 1]),
                                   method="bounded", options={"xatol": 1e-11})
            if best.fun < 1e-10:
                found.append(best.x)
    return np.array(found)


# ---- matrices and transmission formula against Newton's law
rng = np.random.default_rng(3)
largest_error = 0.0
for _ in range(300):
    N_try = int(rng.integers(1, 10))
    e_try = rng.uniform(-0.9, 3.0)
    q_try = rng.uniform(0.1, 3.0)
    t, r, _u = scatter(q_try, pair(e_try, N_try))
    S = transfer_product(q_try, e_try, N_try)
    site_N_amplitude = t * np.exp(1j * N_try * q_try)
    errors = [abs(site_N_amplitude - 1 / S[1, 1]), abs(r + S[1, 0] / S[1, 1]),
              abs(abs(t) ** 2 - formula_T(q_try, e_try, N_try)),
              abs(abs(t) ** 2 + abs(r) ** 2 - 1)]
    largest_error = max(largest_error, *errors)
    t_one = scatter(q_try, np.array([e_try]))[0]
    assert abs(t_one - 1 / (1 - 1j * e_try * np.tan(q_try / 2))) < 1e-9
assert largest_error < 1e-8

# ---- positions and number of perfect-transmission points
counts = {}
for N_try, e_try in [(4, 0.8), (4, -0.05), (4, -0.3), (1, 0.5), (1, -0.7), (7, 0.4)]:
    predicted = condition_roots(e_try, N_try)
    observed = reflection_zeros(e_try, N_try)
    expected_count = N_try if e_try > -1 / (2 * N_try) else N_try - 1
    assert len(predicted) == len(observed) == expected_count
    assert np.allclose(predicted, observed, atol=1e-5)
    counts[(N_try, e_try)] = len(observed)

# ---- zone edge: perfect only at the critical light mass
near_edge = np.pi - 1e-3
T_edge_critical = abs(scatter(near_edge, pair(-1 / 8, 4))[0]) ** 2
T_edge_heavy = abs(scatter(near_edge, pair(0.8, 4))[0]) ** 2
assert T_edge_critical > 0.999 and T_edge_heavy < 1e-3

# ---- worked example
N, e = 4, 0.8
mass_u, K, a_nm = 100.0, 40.0, 0.2
mass = mass_u * const.atomic_mass
nu_max = np.sqrt(K / mass) / np.pi / 1e12
sound_speed = a_nm * 1e-9 * np.sqrt(K / mass)
roots = condition_roots(e, N)
q0 = roots[1]
g0 = e * np.tan(q0 / 2)
nu0 = nu_max * np.sin(q0 / 2)
t0, r0, u0 = scatter(q0, pair(e, N))
assert abs(abs(t0) ** 2 - 1) < 1e-10
assert abs(u0[N] + np.exp(-1j * N * q0)) < 1e-9
forward = abs((u0[2] - u0[1] * np.exp(-1j * q0)) / (np.exp(2j * q0) - 1)) ** 2
backward = abs((u0[2] - u0[1] * np.exp(1j * q0)) / (np.exp(-2j * q0) - 1)) ** 2
assert abs(forward - (1 + g0**2)) < 1e-9 and abs(backward - g0**2) < 1e-9

q_wrong = condition_roots(-e, N)[1]
T_wrong = abs(scatter(q_wrong, pair(e, N))[0]) ** 2
assert T_wrong < 0.95

between = np.linspace(roots[1], roots[2], 4001)
T_between = abs(scatter(between, pair(e, N))[0]) ** 2
i_min = int(np.argmin(T_between))


# ---- neglected effect: stiffer springs beside the heavy planes
def peak_near(reflectance):
    return minimize_scalar(reflectance, bounds=(q0 - 0.3, q0 + 0.3),
                           method="bounded", options={"xatol": 1e-11})


stiff = {n: 1.1 for n in (0, 1, N, N + 1)}
stiff_peak = peak_near(lambda q: abs(scatter(q, pair(e, N), stiff)[1]) ** 2)
T_stiff_at_q0 = abs(scatter(q0, pair(e, N), stiff)[0]) ** 2


# ---- neglected effect: second-neighbour springs of strength kappa*K
def second_neighbour(q, kappa):
    """Green function with one propagating and one evanescent wave."""
    x0 = np.cos(q)
    x1 = -x0 - 1 / (2 * kappa)
    z0 = np.exp(1j * q)
    z1 = 1 / (x1 - np.sqrt(x1**2 - 1))
    W = 2 * (1 - x0) + 4 * kappa * (1 - x0**2)
    scale = 1 / (2 * kappa * (x0 - x1))

    def green(n):
        return scale * (z0**n / (z0 - 1 / z0) - z1**n / (z1 - 1 / z1))
    G = np.array([[green(0), green(N)], [green(N), green(0)]])
    incoming = np.array([1, z0**N])
    u = np.linalg.solve(np.eye(2) + e * W * G, incoming)
    far = -scale * e * W / (z0 - 1 / z0)
    t = 1 + far * (u[0] + u[1] * z0 ** (-N))
    r = far * (u[0] + u[1] * z0**N)
    return t, r, W


t_limit, r_limit, _W = second_neighbour(0.9, 1e-6)
assert abs(abs(t_limit) ** 2 - abs(scatter(0.9, pair(e, N))[0]) ** 2) < 1e-4
kappa = 0.1
t_k, r_k, _W = second_neighbour(0.9, kappa)
assert abs(abs(t_k) ** 2 + abs(r_k) ** 2 - 1) < 1e-10
second_peak = peak_near(lambda q: abs(second_neighbour(q, kappa)[1]) ** 2)
nu_second = nu_max * np.sqrt(second_neighbour(second_peak.x, kappa)[2]) / 2

# ---- neglected effect: damping, as equal friction on sites 0 to N
# The lifetime is that of host atoms; heavy atoms are damped more slowly.
lifetime_ps = 10.0
loss = 1j / (2 * np.pi * nu0 * lifetime_ps)
T_damped = abs(scatter(q0, pair(e, N) + loss)[0]) ** 2
T_damped_clean = abs(scatter(q0, np.zeros(N + 1) + loss)[0]) ** 2
assert T_damped < T_damped_clean < 1

# ---- neglected effect: incomplete planes in a scalar simple-cubic lattice
# One small periodic cell: the loss depends strongly on cell size and is not converged.
L = 16
index = np.arange(L)
F1 = np.exp(2j * np.pi * np.outer(index, index) / L) / np.sqrt(L)
F = np.kron(F1, F1)
lateral = 2 - 2 * np.cos(2 * np.pi * index / L)
W0 = 4 * np.sin(q0 / 2) ** 2
c = 1 + np.add.outer(lateral, lateral).ravel() / 2 - W0 / 2
z = c + 1j * np.sqrt(1 - c**2 + 0j)
G_same = (F / (z - 1 / z)) @ F.conj().T
G_cross = (F * (z**N / (z - 1 / z))) @ F.conj().T
G_planes = np.block([[G_same, G_cross], [G_cross, G_same]])
is_open = abs(c) < 1


def plane_transmission(extra):
    """extra: relative extra masses on both planes. Specular T, total T, total R."""
    size = L * L
    incoming = np.concatenate([np.ones(size), np.full(size, np.exp(1j * N * q0))])
    strength = W0 * extra
    u = np.linalg.solve(np.eye(2 * size) + G_planes * strength[None, :], incoming)
    source = -strength * u
    s0, sN = F.conj().T @ source[:size], F.conj().T @ source[size:]
    right = (z**N * s0 + sN) / (z - 1 / z)
    left = (s0 + z**N * sN) / (z - 1 / z)
    right[0] += L * np.exp(1j * N * q0)
    flux = np.sqrt(1 - c[is_open] ** 2) / (size * np.sin(q0))
    return (abs(right[0]) ** 2 / size, np.sum(flux * abs(right[is_open]) ** 2),
            np.sum(flux * abs(left[is_open]) ** 2))


complete = plane_transmission(np.full(2 * L * L, e))
assert abs(complete[0] - 1) < 1e-9
missing = 0.05
samples = []
for _ in range(8):
    heavy = np.full(2 * L * L, e)
    for plane in (0, 1):
        chosen = rng.choice(L * L, size=round(missing * L * L), replace=False)
        heavy[plane * L * L + chosen] = 0.0
    result = plane_transmission(heavy)
    assert abs(result[1] + result[2] - 1) < 1e-8
    samples.append(result)
specular, total, _reflected = np.mean(samples, axis=0)
specular_spread = np.std([s[0] for s in samples], ddof=1)

# ---- printed numbers
print(f"host mass m = {mass_u:.0f} u; spring K = {K:.0f} N/m; spacing a = {a_nm:.1f} nm")
print(f"mass excess e = {e:.1f}; separation N = {N} sites = {N * a_nm:.1f} nm")
print(f"top frequency of the chain = {nu_max:.3f} THz")
print(f"sound speed = {sound_speed:.0f} m/s")
print(f"largest error, matrices against Newton's law = {largest_error:.1e}")
print("resonances: number, qa/pi, q (1/nm), frequency (THz), g, T one plane, T two planes")
for number, q in enumerate(roots, 1):
    T_one = abs(scatter(q, np.array([e]))[0]) ** 2
    T_two = abs(scatter(q, pair(e, N))[0]) ** 2
    print(f"  {number}  {q / np.pi:.4f}  {q / a_nm:.3f}  {nu_max * np.sin(q / 2):.3f}"
          f"  {e * np.tan(q / 2):.4f}  {T_one:.4f}  {T_two:.6f}")
print("worked resonance: number 2")
print(f"qa = {q0:.5f} rad; N qa = {N * q0:.5f} rad")
print(f"cot(N qa) = {1 / np.tan(N * q0):.5f}; e tan(qa/2) = {g0:.5f}")
print(f"wavelength = {2 * np.pi * a_nm / q0:.3f} nm")
print(f"phonon energy = {const.h * nu0 * 1e12 / const.e * 1e3:.2f} meV")
print(f"forward intensity between planes = {forward:.4f} (incident = 1)")
print(f"backward intensity between planes = {backward:.4f} (incident = 1)")
print(f"lowest T between resonances 2 and 3 = {T_between[i_min]:.4f}")
print(f"  at qa/pi = {between[i_min] / np.pi:.4f}")
print(f"T where cot(N qa) = -e tan(qa/2), second root = {T_wrong:.4f}")
print(f"critical light-mass excess -1/(2N) = {-1 / (2 * N):.3f}")
for e_show in (0.8, -0.05, -0.3):
    print(f"number of resonances for N = 4, e = {e_show:.2f}: {counts[(4, e_show)]}")
print(f"T at qa = pi - 0.001: critical e {T_edge_critical:.6f}; e = 0.8 {T_edge_heavy:.1e}")
print("neglected effects at resonance 2:")
print(f"springs beside planes +10%: peak at qa/pi = {stiff_peak.x / np.pi:.4f}")
print(f"  peak T = {1 - stiff_peak.fun:.6f}; T at the old qa = {T_stiff_at_q0:.4f}")
print(f"second-neighbour springs {kappa:.1f} K: peak at qa/pi = {second_peak.x / np.pi:.4f}")
print(f"  peak T = {1 - second_peak.fun:.6f}; peak frequency = {nu_second:.3f} THz")
print(f"lifetime {lifetime_ps:.0f} ps for host atoms, equal friction on all: T with planes = {T_damped:.4f}")
print(f"  T of chain with the same friction but no planes = {T_damped_clean:.4f}")
print(f"{100 * missing:.0f}% of heavy atoms missing, small cell, not converged: mean specular T = {specular:.4f}")
print(f"  spread between 8 samples = {specular_spread:.4f}; mean total T = {total:.4f}")

assert stiff_peak.fun < 1e-10 and second_peak.fun < 1e-10
print("done: every assertion held")
```

Printed output:

```
host mass m = 100 u; spring K = 40 N/m; spacing a = 0.2 nm
mass excess e = 0.8; separation N = 4 sites = 0.8 nm
top frequency of the chain = 4.940 THz
sound speed = 3104 m/s
largest error, matrices against Newton's law = 1.1e-14
resonances: number, qa/pi, q (1/nm), frequency (THz), g, T one plane, T two planes
  1  0.1136  1.784  0.877  0.1443  0.9796  1.000000
  2  0.3399  5.338  2.514  0.4729  0.8173  1.000000
  3  0.5634  8.850  3.823  0.9776  0.5113  1.000000
  4  0.7832  12.302  4.657  2.2574  0.1640  1.000000
worked resonance: number 2
qa = 1.06767 rad; N qa = 4.27068 rad
cot(N qa) = 0.47286; e tan(qa/2) = 0.47286
wavelength = 1.177 nm
phonon energy = 10.40 meV
forward intensity between planes = 1.2236 (incident = 1)
backward intensity between planes = 0.2236 (incident = 1)
lowest T between resonances 2 and 3 = 0.2471
  at qa/pi = 0.4730
T where cot(N qa) = -e tan(qa/2), second root = 0.3710
critical light-mass excess -1/(2N) = -0.125
number of resonances for N = 4, e = 0.80: 4
number of resonances for N = 4, e = -0.05: 4
number of resonances for N = 4, e = -0.30: 3
T at qa = pi - 0.001: critical e 0.999993; e = 0.8 1.8e-09
neglected effects at resonance 2:
springs beside planes +10%: peak at qa/pi = 0.3514
  peak T = 1.000000; T at the old qa = 0.9730
second-neighbour springs 0.1 K: peak at qa/pi = 0.3351
  peak T = 1.000000; peak frequency = 2.829 THz
lifetime 10 ps for host atoms, equal friction on all: T with planes = 0.9544
  T of chain with the same friction but no planes = 0.9633
5% of heavy atoms missing, small cell, not converged: mean specular T = 0.9712
  spread between 8 samples = 0.0251; mean total T = 0.9856
done: every assertion held
```
